**Column completion with healing defects: rate, exponential law and limits**

For N independent columns of n cells, with creation rate g and much faster healing rate r, the first complete column appears at total rate N n g (g/r)^(n−1). The lifetime is exponential, apart from the earliest failures, if it is also long compared with the healing transient. The program asserts that the lumped chain agrees with generators over all cell patterns, and that its eigenvalues approach the stated limits with the stated first correction. It also asserts the two-sided survival bound, the transient hazard law and the leading-order rates for straight and bent paths on small complete lattices. For n = 3, N = 10⁶, g = 10⁻⁶/s and r = 10⁻²/s, the output gives a median life of 2.31 × 10⁷ s, against 8.9 × 10³ s without healing. At an area of 1 cm² the exponential law fails: it predicts a median of 0.23 s, while the full model gives 20.0 s. The last part of the output sizes permanent defects, bent paths, thin spots, defect charge and temperature, one at a time.

## Check in Python

```python
# RESULT UNDER TEST
# N independent columns of n cells; a sound cell becomes defective at rate g,
# a defective cell heals at rate r. The first complete column appears with
# survival exp(-N*k0*t), k0 = n*g*(g/r)**(n-1), if g << r and if the lifetime
# is long compared with the healing transient: N*k0*H(n-1)/r << 1.
# For the failed share 1 - survival, the law holds only where that share is
# well above N*k0*H(n-1)/r; earlier failures are rarer than it predicts.
# x = g/r; H(m) = 1 + 1/2 + ... + 1/m; decay rates = eigenvalues of the
# absorbing chain, the smallest being the true completion rate of one column.
import itertools
import math
import numpy as np
import mpmath as mp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy import constants as const

mp.mp.dps = 50


def cell_generator(layers, width, reach, g, r, boost=None):
    """Generator over all cell patterns on a ring of columns.
    Patterns with a connected path are merged into the last, absorbing state.
    A path takes one cell per layer and shifts sideways by at most reach."""
    cells = layers * width

    def complete(pattern):
        front = [p for p in range(width) if pattern >> p & 1]
        for layer in range(1, layers):
            front = [p for p in range(width)
                     if pattern >> (layer * width + p) & 1
                     and any(min((p - q) % width, (q - p) % width) <= reach
                             for q in front)]
        return bool(front)

    alive = [s for s in range(2 ** cells) if not complete(s)]
    index = {s: i for i, s in enumerate(alive)}
    q = np.zeros((len(alive) + 1, len(alive) + 1))
    for s, i in index.items():
        for c in range(cells):
            if s >> c & 1:
                rate = r
            else:
                rate = g
                if boost is not None:
                    rate *= boost(c, [d for d in range(cells) if s >> d & 1])
            q[i, index.get(s ^ (1 << c), len(alive))] += rate
        q[i, i] = -q[i].sum()
    return q


def mean_time(q):
    return np.linalg.solve(-q[:-1, :-1], np.ones(len(q) - 1))[0]


def precise_rate(q):
    """Inverse mean completion time, solved with many digits."""
    a = mp.matrix((-q[:-1, :-1]).tolist())
    return float(1 / mp.lu_solve(a, mp.ones(len(q) - 1, 1))[0])


def decay_rates(n, g, r):
    """Eigenvalues of the lumped chain in its symmetric form."""
    g, r = mp.mpf(g), mp.mpf(r)
    a = mp.zeros(n)
    for k in range(n):
        a[k, k] = (n - k) * g + k * r
        if k + 1 < n:
            a[k, k + 1] = a[k + 1, k] = -mp.sqrt((n - k) * g * (k + 1) * r)
    return sorted(mp.eigsy(a, eigvals_only=True))


def survival(t, rates):
    """Survival for a sum of independent exponential times."""
    total = mp.mpf(0)
    for i, a in enumerate(rates):
        weight = mp.mpf(1)
        for j, b in enumerate(rates):
            if j != i:
                weight *= b / (b - a)
        total += weight * mp.exp(-a * t)
    return total


def simple_rate(n, g, r):
    return n * g * (g / r) ** (n - 1)


def harmonic(m):
    return sum(1 / k for k in range(1, m + 1))


# Lumped chain against all cell patterns, at strong creation
for n in (2, 3, 4):
    g, r = 0.3, 1.0
    x = g / r
    q = cell_generator(n, 1, 0, g, r)
    rates = decay_rates(n, g, r)
    for t in (0.5, 3.0, 20.0):
        assert abs(expm(q * t)[0, -1] - float(1 - survival(t, rates))) < 1e-10
    mean_sum = sum(sum(math.comb(n, j) * x**j for j in range(k + 1))
                   / ((n - k) * g * math.comb(n, k) * x**k) for k in range(n))
    assert abs(mean_time(q) / mean_sum - 1) < 1e-10
    assert abs(mp.fprod(rates) / (math.factorial(n) * g**n) - 1) < 1e-12
    unhealed = expm(cell_generator(n, 1, 0, g, 0.0) * 2.0)[0, -1]
    assert abs(unhealed - (1 - math.exp(-2.0 * g)) ** n) < 1e-10

# Rare-defect limit of the eigenvalues and first correction of the slow one
for n in (2, 3, 4, 5):
    x = mp.mpf(10) ** -6
    rates = decay_rates(n, x, 1)
    for k in range(1, n):
        assert abs(rates[k] / k - 1) < 1e-4
    coefficient = (1 - rates[0] / (n * x**n)) / x
    assert abs(coefficient / (n + 1 / (n - 1)) - 1) < 1e-3

# Several columns, straight and bent paths, on complete small lattices
for layers, width, reach in ((2, 4, 0), (3, 3, 0), (2, 4, 1), (3, 3, 1)):
    g, r = 1e-4, 1.0
    paths = width * (2 * reach + 1) ** (layers - 1)
    exact = 1 / mean_time(cell_generator(layers, width, reach, g, r))
    assert abs(exact / (paths * simple_rate(layers, g, r)) - 1) < 5e-3

# Worked example: lengths in nm, times in s
cell_nm, oxide_nm, area_um2 = 1.0, 3.0, 1.0
g, r = 1e-6, 1e-2
n = round(oxide_nm / cell_nm)
N = area_um2 * 1e6 / cell_nm**2
x = g / r
k0 = simple_rate(n, g, r)
rates = decay_rates(n, g, r)
slow = rates[0]
delay = harmonic(n - 1) / r
day = const.day


def exponent(t, columns):
    return float(-columns * mp.log(survival(mp.mpf(t), rates)))


def median_time(columns):
    f = lambda u: exponent(math.exp(u), columns) - math.log(2)
    return math.exp(brentq(f, math.log(1e-2), math.log(1e10)))


def slope(t):
    h = 1e-3
    return math.log(exponent(t * math.exp(h), 1)
                    / exponent(t * math.exp(-h), 1)) / (2 * h)


median = median_time(N)
median_simple = math.log(2) / (N * k0)
median_unhealed = -math.log(1 - (-math.expm1(-math.log(2) / N)) ** (1 / n)) / g
assert abs(float(slow) / k0 - 1) < 1e-3
assert abs(median / median_simple - 1) < 1e-3
early_slope, late_slope = slope(0.01 / r), slope(median)
assert abs(early_slope - n) < 0.02 and abs(late_slope - 1) < 1e-3

# Transient hazard law, and late delay
for rt in (0.1, 1.0, 10.0, 100.0):
    integral = mp.quad(lambda u: (1 - mp.exp(-u)) ** (n - 1), [0, rt / 2, rt])
    assert abs(exponent(rt / r, 1) / float(k0 * integral / r) - 1) < 2e-3
late = 100 / r
assert abs((late - exponent(late, 1) / float(slow)) / delay - 1) < 1e-2

# Two-sided survival bound, for the example and for a strongly driven case
for columns, trial in ((N, rates), (100, decay_rates(4, 0.1, 1.0))):
    top = columns * sum(mp.log(b / (b - trial[0])) for b in trial[1:])
    for rt in (0.01, 0.3, 3.0, 30.0):
        t = mp.mpf(rt) / (trial[1])
        gap = columns * (mp.log(survival(t, trial)) + trial[0] * t)
        assert 0 <= gap <= top * (1 + mp.mpf(10) ** -20)
bound = float(N * sum(mp.log(b / (b - slow)) for b in rates[1:]))
assert abs(bound / (N * k0 * delay) - 1) < 1e-2

# Large area: the exponential law must fail although x is unchanged
N_large = 1e14 / cell_nm**2
large_median = median_time(N_large)
large_simple = math.log(2) / (N_large * k0)
large_slope = slope(large_median)
assert large_median > 10 * large_simple and large_slope > 2
limit_area_um2 = 0.1 / (k0 * delay) * cell_nm**2 / 1e6

# Neglected: bent paths, nine choices in each next layer
bent_factor = 9 ** (n - 1)
bent_median = median_simple / bent_factor


# Neglected: a share of the created defects never heals
def permanent_failure(t, share):
    states = [(a, b) for a in range(n) for b in range(n - a)]
    index = {s: i for i, s in enumerate(states)}
    q = np.zeros((len(states) + 1, len(states) + 1))
    for (a, b), i in index.items():
        free = n - a - b
        q[i, index.get((a + 1, b), len(states))] += free * share * g
        q[i, index.get((a, b + 1), len(states))] += free * (1 - share) * g
        if b:
            q[i, index[(a, b - 1)]] += b * r
        q[i, i] = -q[i].sum()
    return max(expm(q * t)[0, -1], 1e-300)


target = -math.expm1(-math.log(2) / N)


def permanent_median(share):
    f = lambda u: math.log(permanent_failure(math.exp(u), share) / target)
    return math.exp(brentq(f, math.log(1e3), math.log(1e9)))


assert abs(permanent_median(0.0) / median - 1) < 1e-2
share_chosen = 0.01
median_permanent = permanent_median(share_chosen)
share_half = math.exp(brentq(
    lambda u: math.log(permanent_failure(median / 2, math.exp(u)) / target),
    math.log(1e-9), math.log(1e-1)))

# Neglected: columns that are one cell thinner
rate_normal = precise_rate(cell_generator(n, 1, 0, g, r))
rate_thin = precise_rate(cell_generator(n - 1, 1, 0, g, r))
thin_share = rate_normal / rate_thin
assert abs(thin_share / (n * x / (n - 1)) - 1) < 1e-2

# Neglected: bare Coulomb field of charged defects along the column,
# acting on creation only; healing is assumed not to depend on the field
permittivity, field_slope = 3.9, 1.0  # relative; cm/MV, both rough
charge_field = (const.e / (4 * math.pi * const.epsilon_0 * permittivity
                           * (cell_nm * 1e-9) ** 2)) / 1e8  # MV/cm


def charge_boost(cell, occupied):
    field = sum(charge_field * math.copysign(1, cell - d) / (cell - d) ** 2
                for d in occupied)
    return math.exp(field_slope * field)


charged = precise_rate(cell_generator(n, 1, 0, g, r, charge_boost))
charge_factor = charged / rate_normal
ordered_sum = 0.0
for order in itertools.permutations(range(n)):
    term = g
    for k in range(1, n):
        term *= x * charge_boost(order[k], list(order[:k])) / k
    ordered_sum += term
assert abs(charged / ordered_sum - 1) < 0.05

# Neglected: temperature of use
T0, dT, E_create, E_heal = 398.0, 10.0, 0.7, 0.5
inverse_shift = const.e / const.k * (1 / T0 - 1 / (T0 + dT))
hot = precise_rate(cell_generator(n, 1, 0, g * math.exp(E_create * inverse_shift),
                                  r * math.exp(E_heal * inverse_shift)))
heat_factor = hot / rate_normal
E_effective = n * E_create - (n - 1) * E_heal
assert abs(heat_factor / math.exp(E_effective * inverse_shift) - 1) < 1e-3

print(f"cell edge: {cell_nm:.1f} nm; oxide thickness: {oxide_nm:.1f} nm")
print(f"area: {area_um2:.1f} um2")
print(f"cells per column n: {n}; columns N: {N:.3e}")
print(f"creation rate g: {g:.3e} 1/s; healing rate r: {r:.3e} 1/s")
print(f"ratio x = g/r: {x:.3e}")
print(f"column rate, simple formula: {k0:.6e} 1/s")
print(f"column rate, exact eigenvalue: {float(slow):.6e} 1/s")
print(f"relative excess of simple rate: {k0 / float(slow) - 1:.3e}")
print(f"first-order correction (n+1/(n-1))x: {(n + 1 / (n - 1)) * x:.3e}")
print("fast decay rates:", ", ".join(f"{float(b):.6e}" for b in rates[1:]), "1/s")
print(f"total rate, simple formula: {N * k0:.4e} 1/s")
print(f"mean lifetime, simple: {1 / (N * k0):.4e} s = {1 / (N * k0) / day:.1f} days")
print(f"median lifetime, simple: {median_simple:.4e} s")
print(f"median lifetime, exact: {median:.4e} s = {median / day:.1f} days")
print(f"median without healing: {median_unhealed:.4e} s")
print(f"gain in median from healing: {median / median_unhealed:.1f}")
print(f"healing delay H(n-1)/r: {delay:.1f} s")
print(f"bound on error in exponent, with exact eigenvalue: {bound:.3e}")
print(f"slope at t = 0.01/r: {early_slope:.4f}")
print(f"slope at the median: {late_slope:.6f}")
print(f"area where delay is 10% of mean life: {limit_area_um2:.3e} um2")
print(f"1 cm2: N: {N_large:.3e}; N*k0/r: {N_large * k0 / r:.1f}")
print(f"1 cm2: median, simple law: {large_simple:.4f} s")
print(f"1 cm2: median, exact: {large_median:.3f} s; slope: {large_slope:.3f}")
print(f"bent paths: rate factor: {bent_factor}")
print(f"bent paths: median: {bent_median:.3e} s = {bent_median / day:.2f} days")
print(f"permanent share that halves the median: {share_half:.3e}")
print(f"permanent share {share_chosen:.2f}: median: {median_permanent:.3e} s")
print(f"thin-column share that doubles the rate: {thin_share:.3e}")
print(f"assumed relative permittivity: {permittivity:.1f}")
print(f"field of a charge at one cell: {charge_field:.2f} MV/cm")
print(f"assumed slope of ln g with field: {field_slope:.1f} cm/MV")
print(f"bare-charge rate factor, if healing ignores field: {charge_factor:.1f}")
print(f"temperature: {T0:.0f} K; rise: {dT:.0f} K")
print(f"assumed energies: create {E_create:.2f} eV, heal {E_heal:.2f} eV")
print(f"effective energy: {E_effective:.2f} eV")
print(f"rate factor for the rise: {heat_factor:.3f}")
print("finished without a failed check")
```

It prints:

```
cell edge: 1.0 nm; oxide thickness: 3.0 nm
area: 1.0 um2
cells per column n: 3; columns N: 1.000e+06
creation rate g: 1.000e-06 1/s; healing rate r: 1.000e-02 1/s
ratio x = g/r: 1.000e-04
column rate, simple formula: 3.000000e-14 1/s
column rate, exact eigenvalue: 2.998950e-14 1/s
relative excess of simple rate: 3.501e-04
first-order correction (n+1/(n-1))x: 3.500e-04
fast decay rates: 1.000100e-02, 2.000500e-02 1/s
total rate, simple formula: 3.0000e-08 1/s
mean lifetime, simple: 3.3333e+07 s = 385.8 days
median lifetime, simple: 2.3105e+07 s
median lifetime, exact: 2.3113e+07 s = 267.5 days
median without healing: 8.8894e+03 s
gain in median from healing: 2600.1
healing delay H(n-1)/r: 150.0 s
bound on error in exponent, with exact eigenvalue: 4.498e-06
slope at t = 0.01/r: 2.9925
slope at the median: 1.000006
area where delay is 10% of mean life: 2.222e+04 um2
1 cm2: N: 1.000e+14; N*k0/r: 300.0
1 cm2: median, simple law: 0.2310 s
1 cm2: median, exact: 20.028 s; slope: 2.855
bent paths: rate factor: 81
bent paths: median: 2.852e+05 s = 3.30 days
permanent share that halves the median: 8.109e-06
permanent share 0.01: median: 1.834e+05 s
thin-column share that doubles the rate: 1.500e-04
assumed relative permittivity: 3.9
field of a charge at one cell: 3.69 MV/cm
assumed slope of ln g with field: 1.0 cm/MV
bare-charge rate factor, if healing ignores field: 671.9
temperature: 398 K; rise: 10 K
assumed energies: create 0.70 eV, heal 0.50 eV
effective energy: 1.10 eV
rate factor for the rise: 2.195
finished without a failed check
```
